# Doubling Recursion for Green's Function End Blocks of a Finite Superlattice, part 1

(Sections cited here and not found follow in the second part.)

## I. From two sites to a chain of matrix slices

### What dimension and symmetry allow

Take two identical, isolated segments and join the right end of the first to the left end of the second. The Green's function $G(z)=(z-H)^{-1}$ has the dimension of an inverse energy, and the joining coupling $\tau$ has that of an energy. A term in the joined Green's function that contains $k$ couplings must therefore contain $k+1$ Green's functions of the separate segments.

A second restriction comes from the freedom of phase. Multiply every basis state of the second segment by $e^{i\chi}$. The coupling from the second segment into the first becomes $\tau e^{i\chi}$, and its adjoint becomes $\tau^\dagger e^{-i\chi}$. An element of $G$ with both indices in the first segment cannot change, so each of its terms holds as many $\tau$ as $\tau^\dagger$. An element with its first index in the first segment and its second index in the second acquires $e^{i\chi}$, so each of its terms holds one more $\tau$ than $\tau^\dagger$.

These two rules count the factors but do not fix their order. The picture of repeated crossings suggests words in which Green's functions and couplings alternate. Each word describes an excursion: go to the joint, cross it, return to it, cross back, and so on. Since the joint touches only the ends of the segments, only Green's functions between end slices occur. Dimension and symmetry restrict the words, but they determine neither the order of the factors nor the coefficients. The equation of motion must supply both.

### Conventions

A slice is a group of $M$ orbitals. All slices have the same Hermitian block $h$, and only neighbouring slices are coupled:

$$H(n,n)=h,\qquad H(n,n+1)=\tau,\qquad H(n+1,n)=\tau^\dagger .$$

The basis is orthonormal. In $G(i,j)$ the second index is the source and the first is the place where the response is read. For an isolated segment of $N$ slices the four end blocks are

$$L=G(1,1),\quad B=G(1,N),\quad F=G(N,1),\quad R=G(N,N).$$

Thus $F$ carries a disturbance forward, from left to right, and $B$ carries it backward. A prime marks the same blocks for $2N$ slices.

### The simplest case: one orbital per slice

Let $M=1$, $h=\varepsilon$ and $g=1/(z-\varepsilon)$. For two sites,

$$z-H=\begin{pmatrix} z-\varepsilon & -\tau\\ -\tau^* & z-\varepsilon\end{pmatrix},\qquad
G=\frac{1}{(z-\varepsilon)^2-|\tau|^2}\begin{pmatrix} z-\varepsilon & \tau\\ \tau^* & z-\varepsilon\end{pmatrix}.$$

Multiplying numerator and denominator by $g^2$ gives

$$L'=\frac{g}{1-g^2|\tau|^2},\qquad B'=\frac{g\tau g}{1-g^2|\tau|^2}.$$

For small coupling, $L'=g+g\tau g\tau^*g+\dots$. These are the permitted words, each with coefficient one, and the denominator sums the repeated crossings. The closed form needs no convergent series; it holds wherever $g$ exists and the denominator is not zero.

### Matrix slices

Let $H_0$ describe the two separate segments and let $V$ be the joint, so that $H=H_0+V$. With $g=(z-H_0)^{-1}$ we have $g^{-1}=G^{-1}+V$. Multiplication by $g$ from the left and $G$ from the right gives $G=g+gVG$.

The slices are numbered $1$ to $2N$, and $V$ has the two blocks $V(N,N+1)=\tau$ and $V(N+1,N)=\tau^\dagger$. Hence

$$G(i,j)=g(i,j)+g(i,N)\,\tau\,G(N+1,j)+g(i,N+1)\,\tau^\dagger G(N,j).$$

Here $g$ vanishes if its indices lie in different segments. Within either segment it is given by the same $L,B,F,R$.

First put the source at slice 1. On the two sides of the joint,

$$G(N,1)=F+R\tau G(N+1,1),\qquad G(N+1,1)=L\tau^\dagger G(N,1).$$

Substituting the second equation into the first and collecting $G(N,1)$ on the left gives

$$(1-R\tau L\tau^\dagger)G(N,1)=F,\qquad G(N,1)=XF,$$

$$X=(1-R\tau L\tau^\dagger)^{-1}.$$

The responses at the two outer ends are

$$L'=L+B\tau G(N+1,1),\qquad F'=F\tau^\dagger G(N,1).$$

In the second relation, $F$ leads from slice $N+1$ to slice $2N$. There is no direct term, because the source is in the other segment.

Now put the source at slice $2N$:

$$G(N+1,2N)=B+L\tau^\dagger G(N,2N),\qquad G(N,2N)=R\tau G(N+1,2N).$$

Therefore $G(N+1,2N)=YB$ with

$$Y=(1-L\tau^\dagger R\tau)^{-1}.$$

Reading this response at the outer ends completes the recursion:

$$\boxed{\begin{aligned}
L'&=L+B\tau L\tau^\dagger XF, & B'&=B\tau YB,\\
F'&=F\tau^\dagger XF, & R'&=R+F\tau^\dagger R\tau YB.
\end{aligned}}$$

It starts from one slice, for which both ends coincide: $L=B=F=R=(z-h)^{-1}$. After $p$ applications the blocks describe $2^p$ slices. The proof is by induction: the derivation used only that both segments had the same four end blocks, and it returns the four end blocks of their union.

Two checks concern the order of the factors. Reflection of the chain exchanges $L$ with $R$, $B$ with $F$, and $\tau$ with $\tau^\dagger$. It then exchanges $X$ with $Y$, and the left-hand formulas become those for the opposite end.

The second check uses $G(z)^\dagger=G(z^*)$, which holds because $H$ is Hermitian. It requires $F'(z^*)^\dagger=B'(z)$. Taking the adjoint of the formula for $F'$ gives

$$F'(z^*)^\dagger=B(1-\tau L\tau^\dagger R)^{-1}\tau B,$$

where all blocks on the right are taken at $z$. Since $(1-\tau L\tau^\dagger R)\tau=\tau(1-L\tau^\dagger R\tau)$, the middle factor $(1-\tau L\tau^\dagger R)^{-1}\tau$ equals $\tau Y$, and the result is $B'$.

This relation connects different energies when $z$ is complex. It does not say that $B(z)=F(z)^\dagger$. If $h$ and $\tau$ are real, then $H$ is a real symmetric matrix, and so $G$ is symmetric and $B=F^T$. Complex couplings, such as those produced by a magnetic field, need not have this property. It is safe to carry both blocks.

### A limit that can be solved for every length

For a uniform chain with $M=1$ and real $\tau>0$, write $z-\varepsilon=2\tau\cos\theta$ and $s_k=\sin k\theta$. The proposed end elements are

$$\tau L=\tau R=\frac{s_N}{s_{N+1}},\qquad \tau B=\tau F=\frac{s_1}{s_{N+1}}.$$

For $N=1$, both equal $1/(2\cos\theta)=\tau/(z-\varepsilon)$, as they should. Suppose that they hold for $N$. The identity $\sin^2a-\sin^2b=\sin(a+b)\sin(a-b)$ gives

$$1-\tau^2L^2=\frac{s_{N+1}^2-s_N^2}{s_{N+1}^2}
=\frac{s_{2N+1}s_1}{s_{N+1}^2}.$$

The doubled transmission element is then

$$\tau B'=\frac{(\tau B)^2}{1-\tau^2L^2}
=\frac{s_1^2}{s_{N+1}^2}\,\frac{s_{N+1}^2}{s_{2N+1}s_1}
=\frac{s_1}{s_{2N+1}}.$$

For the reflection element,

$$\tau L'=\frac{s_N}{s_{N+1}}+\frac{s_1s_N}{s_{N+1}s_{2N+1}}
=\frac{s_N(s_{2N+1}+s_1)}{s_{N+1}s_{2N+1}}.$$

Because $s_{2N+1}+s_1=2s_{N+1}\cos N\theta$, this becomes $2s_N\cos N\theta/s_{2N+1}=s_{2N}/s_{2N+1}$. The proposed form is thus reproduced at each doubling, which proves it for $N=2^p$. For other lengths, add one site at a time with the equations derived below: $\tau R'=1/(2\cos\theta-\tau R)=s_{N+1}/s_{N+2}$ and $\tau B'=(\tau B)(\tau R')=s_1/s_{N+2}$, where the prime here marks $N+1$ sites.

Three limits show its meaning. At $\theta\to0$, the upper band edge in this sign convention, $\tau L\to N/(N+1)$ and $\tau B\to1/(N+1)$: transmission falls as a power of length. Above the band, put $\theta=i\mu$ with $\mu>0$. For a long chain,

$$\tau L\to e^{-\mu},\qquad \tau B\to2\sinh\mu\;e^{-(N+1)\mu}.$$

One doubling squares the factor $e^{-N\mu}$ in $\tau B$, while $L$ settles to the value for a semi-infinite chain. Finally, for $0<\theta<\pi$, poles occur when $s_{N+1}=0$. These are the discrete standing waves of a closed chain.

### When the inverses exist

The matrix version of the pole condition follows from a determinant. Let $P=z-H_N$ for one segment, and let $e_j$ be the matrix that places an $M$-component vector in slice $j$. The coupling between the two segments is $W=e_N\tau e_1^T$, and

$$z-H_{2N}=\begin{pmatrix}P&-W\\-W^\dagger&P\end{pmatrix}.$$

If $P$ is invertible, elimination of the first block row gives

$$\det(z-H_{2N})=\det P\,\det(P-W^\dagger P^{-1}W)$$

$$\phantom{\det(z-H_{2N})}=(\det P)^2\det(1-P^{-1}W^\dagger P^{-1}W).$$

The product in the last determinant is $P^{-1}e_1\tau^\dagger R\tau e_1^T$, because $e_N^TP^{-1}e_N=R$. Using $\det(1-UZ)=\det(1-ZU)$ with $Z=e_1^T$, and $e_1^TP^{-1}e_1=L$, we find

$$\det(z-H_{2N})=\det(z-H_N)^2\det(1-L\tau^\dagger R\tau).$$

The same determinant rule gives $\det(1-L\tau^\dagger R\tau)=\det(1-R\tau L\tau^\dagger)$, so $X$ and $Y$ exist together.

For $\operatorname{Im}z>0$, a Hermitian Hamiltonian has no eigenvalue at $z$. Every determinant is nonzero, and the recursion always exists. At real energy it fails if the energy equals an eigenvalue of one of the isolated segments formed on the way. Nothing requires $\tau^{-1}$. A coupling that touches only part of a slice, and is therefore singular as a matrix, is allowed.

### Other lengths and slice-by-slice addition

If the segments differ, label their end blocks $a$ and $b$. The same equations give, for example,

$$F_{ab}=F_b\tau^\dagger(1-R_a\tau L_b\tau^\dagger)^{-1}F_a.$$

The other blocks are labelled in the same way. Thirteen identical slices can therefore be assembled as $8+4+1$: three doublings produce the pieces and two further joins connect them. For slices that are all different, joining remains valid, but one result can no longer serve for both halves.

An independent comparison is obtained by adding a single slice to a segment of $N$. Let $D=G(N+1,N+1)$. The equation of motion on the new slice is

$$(z-h)D=1+\tau^\dagger G(N,N+1),\qquad G(N,N+1)=R\tau D.$$

Hence $D=(z-h-\tau^\dagger R\tau)^{-1}$. With the source at slice 1,

$$(z-h)G(N+1,1)=\tau^\dagger\bigl[F+R\tau G(N+1,1)\bigr],$$

so $G(N+1,1)=D\tau^\dagger F$. The remaining blocks are

$$G(1,N+1)=B\tau D,\qquad G(1,1)=L+B\tau D\tau^\dagger F.$$

This route needs $2^p-1$ additions, against $p$ joins.

Both routes were tested at $z=0.3+0.1i$, in arbitrary energy units, with random complex $3\times3$ blocks that do not commute. Inversion of the complete eight-slice matrix agreed with doubling to a relative error of $5\times10^{-15}$ and with slice addition to $2\times10^{-15}$. The $8+4+1$ construction agreed to $9\times10^{-15}$. The determinant identity for joining four slices to four held to $5\times10^{-15}$.

In this example $\|B-F^\dagger\|/\|B\|=0.94$ and $\|B-F^T\|/\|B\|=1.61$. Replacing one transmission block by an adjoint or transpose of the other would have given a wrong answer.

## II. A finite GaAs/AlGaAs superlattice

### Symbols carried over and the model

The isolated segment of $N$ slices has end blocks $L,B,F,R$; $h$ is the block of one slice, and $\tau$ couples a slice to its right neighbour. Doubling uses $X=(1-R\tau L\tau^\dagger)^{-1}$ and $Y=(1-L\tau^\dagger R\tau)^{-1}$:

$$L'=L+B\tau L\tau^\dagger XF,\quad B'=B\tau YB,$$
$$F'=F\tau^\dagger XF,\quad R'=R+F\tau^\dagger R\tau YB.$$

One slice is now a complete superlattice period. The electron has one effective mass $m=0.067m_e$ and zero in-plane momentum. The barrier height is 0.25 eV. These are rough typical values for GaAs with AlGaAs barriers. A grid of spacing $a=0.283$ nm, about one monolayer, has 21 points in the well and 10 in the barrier. The period is $31\times0.283=8.773$ nm, and eight periods measure 70.18 nm.

The second difference for the kinetic energy gives site energies $2t+V_j$ and hopping $-t$, where

$$t=\frac{\hbar^2}{2ma^2}=7.1003\ \text{eV}.$$

Thus $h$ is a $31\times31$ tridiagonal matrix. The coupling $\tau$ has one nonzero element, $-t$, from the last point of one period to the first point of the next. It has no inverse, but the doubling recursion does not need one.

For an infinite superlattice, neighbouring periods differ by a Bloch phase $\theta$, and the energies are the eigenvalues of $h+\tau e^{i\theta}+\tau^\dagger e^{-i\theta}$. The lowest miniband runs from 53.71 to 83.72 meV above the GaAs band edge; the next begins at 200.16 meV. Matching continuum waves and their derivatives at the same potential steps changes the edges of the lowest miniband by at most 0.21 meV. An eightfold finer grid raises the start of the next miniband by 0.34 meV.

### A scalar recursion inside the matrix recursion

Because $\tau$ touches one point on each side, the corner elements of the blocks form a closed set. Let $\ell$ be the first-first element of $L$, $r$ the last-last element of $R$, and $b$ the first-last element of $B$. All matrices are real at real energy, so the corresponding element of $F$ is also $b$. Inserting $\tau=-t$ gives

$$\ell'=\ell\left(1+\frac{t^2b^2}{1-t^2r\ell}\right),\qquad
r'=r\left(1+\frac{t^2b^2}{1-t^2r\ell}\right),$$
$$b'=-\frac{tb^2}{1-t^2r\ell}.$$

The single minus sign in $b'$ comes from one crossing of the joint. The other terms contain an even number of crossings.

At $E=60.8972$ meV the isolated segments have these values, in eV$^{-1}$:

| $N$ | $\ell$ | $b$ | $r$ |
|---:|---:|---:|---:|
| 1 | −0.157048 | −0.006591 | −0.122057 |
| 2 | −0.167276 | −0.009172 | −0.130005 |
| 4 | −0.159912 | 0.006200 | −0.124282 |
| 8 | 0.000000 | 0.140840 | 0.000000 |

For the first doubling, $t^2r\ell=0.9664$, which leaves a denominator of $0.0336$. Also $tb^2=3.084\times10^{-4}$ eV$^{-1}$ and $t^2b^2=0.00219$. Therefore

$$b'\simeq-\frac{3.084\times10^{-4}}{0.0336}\ \text{eV}^{-1}=-0.0092\ \text{eV}^{-1},$$

and $\ell$ is multiplied by $1+0.00219/0.0336=1.065$, giving $-0.1673$ eV$^{-1}$. Both agree with the second row.

For this particular contact three numbers would suffice. The comparisons below nevertheless use the full $31\times31$ blocks, because they test the matrix recursion with a singular coupling.

The doubling recursion has been derived, checked against direct inversion and slice addition, and applied to closed segments of the superlattice. It remains to attach the leads, find the transmission, compare doubling with slice addition for the superlattice, and judge how far the model is from a real device.

Numbers in the example were calculated in double precision.
